Dear colleague,

You ask how a gas equilibrium responds when one condition or one molecular parameter is changed. I take the process-gas reaction

$$\mathrm{SiCl_4+H_2\rightleftharpoons SiCl_2+2\,HCl}$$

between 800 and 1300 K, with coefficients $\nu_i$ negative for reactants and $\Delta\nu=\sum_i\nu_i=1$. For each change I argue the sign first and then calculate the size.

## The model

The mixture consists of these four ideal gases, with no condensed phase. Each molecule translates classically, rotates as a classical rigid body, vibrates harmonically and stays in a nondegenerate electronic ground state. The masses are given inputs. The shapes, symmetry numbers $\sigma$, rotational temperatures $\theta_r$ and vibrational temperatures $\theta_j$ are assumed, so all numerical results below belong to the model.

| Molecule | Shape | $m$ (amu) | $\sigma$ | $\theta_r$ (K) | $\theta_j$ (K), with multiplicity |
|---|---|---|---|---|---|
| SiCl₄ | tetrahedral | 168 | 12 | 0.12 | 200 (2), 300 (3), 600 (1), 900 (3) |
| H₂ | linear | 2 | 2 | 85 | 6000 (1) |
| SiCl₂ | bent | 98 | 2 | 0.2 | 300 (1), 750 (2) |
| HCl | linear | 36 | 1 | 15 | 4200 (1) |

I also assume $\Delta E_0=\sum_i\nu_iE_{0,i}$ = 300 kJ/mol, where $E_{0,i}$ is the molar energy of the ground level, zero-point energy included. With energies counted from that level, the molecular partition function in a volume $V$ is

$$q_i=V\left(\frac{2\pi m_ik_BT}{h^2}\right)^{3/2}q_{r,i}\prod_j\frac{1}{1-e^{-\theta_{ij}/T}}.$$

For a linear molecule $q_r=T/(\sigma\theta_r)$. For a nonlinear one $q_r=\sqrt{\pi}\,(T/\theta_r)^{3/2}/\sigma$, with $\theta_r$ the geometric mean of its three rotational temperatures.

## The two van 't Hoff equations

At molar concentration $c_i$ the chemical potential is $\mu_i=E_{0,i}+RT\ln(N_Ac_iV/q_i)$. The equilibrium condition $\sum_i\nu_i\mu_i=0$ and the partial pressures $p_i=c_iRT$ give

$$K_c\equiv\prod_i\left(\frac{c_i}{c^\circ}\right)^{\nu_i}=e^{-\Delta E_0/RT}\prod_i\left(\frac{q_i}{N_Ac^\circ V}\right)^{\nu_i},\qquad K_p\equiv\prod_i\left(\frac{p_i}{p^\circ}\right)^{\nu_i}=K_c\left(\frac{c^\circ RT}{p^\circ}\right)^{\Delta\nu},\tag{1}$$

with standard values $c^\circ$ = 1 mol/m³ and $p^\circ$ = 100 kPa. The molar energy of a species is $E_{0,i}+RT^2(\partial\ln q_i/\partial T)_V$, and its molar enthalpy is larger by $RT$. Differentiating the logarithms of (1) therefore gives

$$\frac{d\ln K_c}{dT}=\frac{\Delta U}{RT^2},\qquad \Delta U=\Delta E_0+\sum_i\nu_iRT^2\left(\frac{\partial\ln q_i}{\partial T}\right)_V,\tag{2}$$

$$\frac{d\ln K_p}{dT}=\frac{\Delta H}{RT^2},\qquad \Delta H=\Delta U+\Delta\nu\,RT.\tag{3}$$

Our reaction gains three translational and two rotational degrees of freedom, each holding $RT/2$. Hence

$$\Delta U=\Delta E_0+\tfrac52RT+\sum_{i,j}\nu_i\,u(\theta_{ij}),\qquad u(\theta)=\frac{R\theta}{e^{\theta/T}-1}.\tag{4}$$

## From the constant to the conversion

Feed equal amounts of SiCl₄ and H₂, and let $\xi$ be the fraction converted. The amounts of the four species are in the ratio $(1-\xi):(1-\xi):\xi:2\xi$. With total pressure $p$, and $c_0$ the amount of SiCl₄ fed divided by the volume,

$$K_p=\frac{4\xi^3}{(1-\xi)^2(2+\xi)}\,\frac{p}{p^\circ},\qquad K_c=\frac{4\xi^3}{(1-\xi)^2}\,\frac{c_0}{c^\circ}.\tag{5}$$

To first order in a change $\delta$, the first of these gives

$$\delta\ln\xi=\frac{\delta\ln K_p-\delta\ln p}{g_p},\qquad g_p=\frac{6}{(1-\xi)(2+\xi)},$$

and the second, at fixed $c_0$, gives

$$\delta\ln\xi=\frac{\delta\ln K_c}{g_V},\qquad g_V=g_p+\frac{\xi}{2+\xi}.$$

Both $g_p$ and $g_V$ are positive. Your reference state is $T_0$ = 1050 K and $p$ = 1 kPa. There $K_p$ = 1.10 × 10⁻⁵, $\xi$ = 0.0786, $g_p$ = 3.13 and $g_V$ = 3.17, while $\Delta U$ = 281.0 kJ/mol and $\Delta H$ = 289.7 kJ/mol.

## Five changes

**1. Heat by 20 K at constant pressure.** Each of the ten reactant vibrations holds less than $RT$, so (4) gives $\Delta U>\Delta E_0-\tfrac{15}{2}RT$. This bound is positive throughout our range. Then $\Delta H$ is positive too, and both $K_p$ and the conversion rise. By (3), $\ln K_p$ grows by 0.0316 per kelvin, which predicts $\delta\ln\xi$ = 0.202.

**2. Heat by the same amount in a sealed, rigid vessel.** Start from the same state. Now $c_0$ is fixed, so (2) applies. The conversion again rises, but less, for two reasons: $\Delta U$ is smaller than $\Delta H$ by $RT$, and $g_V$ exceeds $g_p$. The slope of $\ln K_c$ is 0.0307 per kelvin, which predicts $\delta\ln\xi$ = 0.193.

**3. Double the pressure at constant temperature.** Since $q_i/V$ depends on temperature alone, $K_p$ does not move. The factor containing $\xi$ in the first equation of (5) must halve, so the conversion falls. The prediction is $\delta\ln\xi=-(\ln2)/g_p$ = −0.221.

**4. Raise $\Delta E_0$ by 5 kJ/mol.** The partition functions stay the same and the products lie higher, so the conversion falls. Equation (1) gives $\delta\ln K_p=-\delta(\Delta E_0)/RT_0$, which predicts $\delta\ln\xi$ = −0.183. By (4), $\Delta H$ rises by the full 5 kJ/mol.

**5. Raise all nine vibrational temperatures of SiCl₄ by 10 percent, at fixed $\Delta E_0$.** Wider level spacings reduce the partition function of this reactant, so $K_p$ and the conversion rise. Each mode has $\partial\ln q/\partial\ln\theta=-u/RT$, so to first order

$$\delta\ln K_p=\frac{\delta\ln\theta}{RT_0}\sum_{j\,\in\,\mathrm{SiCl_4}}u(\theta_j).$$

The sum is 7.04 times $RT_0$, which predicts $\delta\ln\xi$ = 0.214. Because $u$ decreases with $\theta$, the reactant also holds less thermal energy, and $\Delta H$ rises. Equation (4) puts that rise at 1.49 kJ/mol.

For the "full" columns below I evaluate (1) at the changed condition and solve (5) again. In row 2, $K$ means $K_c$; elsewhere it means $K_p$.

| Change | $\delta\ln K$, predicted | $\delta\ln K$, full | $\delta\ln\xi$, predicted | $\delta\ln\xi$, full | New $\xi$ |
|---|---|---|---|---|---|
| 1. Heating, fixed $p$ | 0.632 | 0.620 | 0.202 | 0.197 | 0.0957 |
| 2. Heating, fixed $V$ | 0.613 | 0.601 | 0.193 | 0.188 | 0.0949 |
| 3. Doubled pressure | 0 | 0 | -0.221 | -0.222 | 0.0629 |
| 4. Larger $\Delta E_0$ | -0.573 | -0.573 | -0.183 | -0.184 | 0.0654 |
| 5. Stiffer SiCl₄ | 0.671 | 0.663 | 0.214 | 0.211 | 0.0970 |

Every predicted $\delta\ln\xi$ has the right sign and lies within 5 percent of the full value. Changes 4 and 5 both increase $\Delta H$, yet they move $K_p$ in opposite directions. A steeper plot of $\ln K_p$ against $1/T$ therefore does not tell you whether $K_p$ has risen or fallen.

## A large change: going to either end of the range

Over a wide interval the variation of $\Delta H$ enters. From (3) and (4),

$$\frac{\Delta C_p}{R}=\frac1R\frac{d\Delta H}{dT}=\frac72+\sum_{i,j}\nu_i\left[\frac{\theta_{ij}/2T}{\sinh(\theta_{ij}/2T)}\right]^2.$$

Each squared bracket runs from 0 for a frozen mode to 1 for a fully excited one. Count the nine modes of SiCl₄ and the three of SiCl₂ as fully excited. Then $\Delta C_p/R$ is $-5/2$ with the H₂ and HCl stretches frozen, and $-3/2$ with them fully excited. You should thus expect a negative value, and the formula gives −1.86 at $T_0$.

Now hold $\Delta C_p$ at that value, so that $\Delta H(T)=\Delta H_0+\Delta C_pT$. Integration of (3) gives

$$\ln K_p=-\frac{\Delta H_0}{RT}+\frac{\Delta C_p}{R}\ln\frac{T}{T_0}+I,\qquad \Delta H_0=\Delta H(T_0)-\Delta C_pT_0.\tag{6}$$

Matching $K_p(T_0)$ fixes $I$ = 23.62. The constant $\Delta H_0$ = 305.9 kJ/mol is the intercept at $T=0$ of the tangent to $\Delta H(T)$ at $T_0$, and it differs from $\Delta E_0$. Rearranged, (6) reads

$$\ln\frac{K_p(T)}{K_p(T_0)}=-\frac{\Delta H(T_0)}{R}\left(\frac1T-\frac1{T_0}\right)+\frac{\Delta C_p}{R}\left[\ln\frac{T}{T_0}+\frac{T_0}{T}-1\right].$$

The square bracket is positive for $T\neq T_0$, because $\ln x<x-1$ for $x=T_0/T\neq1$. With $\Delta C_p<0$, an extrapolation at constant $\Delta H$ should therefore overestimate $K_p$ whether you heat or cool.

| $T$ (K) | $\ln K_p$, constant $\Delta H$ | $\ln K_p$ from (6) | $\ln K_p$ from (1) | $\xi$ from (1) and (5) at 1 kPa |
|---|---|---|---|---|
| 800 | -21.788 | -21.863 | -21.866 | 0.00251 |
| 1300 | -5.037 | -5.076 | -5.075 | 0.474 |

The constant-enthalpy line lies above the full result at both ends, by 0.078 and 0.039 in $\ln K_p$. If you use (6) instead, the larger of the two deviations falls to 0.0021.